**Vertical ionization and thermal depth from displaced oscillators**

The program tests $E_{opt}=E_{th}+\lambda$ with $\lambda=S\hbar\omega$. Here $E_{th}$ is the difference of the relaxed minima, $E_{opt}$ the vertical ionization energy, $\lambda$ the relaxation energy on the ionized curve, $S$ the Huang–Rhys factor and $\omega$ the mode frequency. It minimizes and intersects the two curves numerically, and it diagonalizes the displaced oscillator in the basis of the undisplaced one. It asserts the vertical energies, crossing barriers, zero-temperature weights, thermal centroid and variance, and the independence of the partition-function ratio from displacement. Further assertions cover unequal frequencies, the emission slope in a strong-coupling case, Poole–Frenkel lowering and the tunnelling exponent. For rough HfO$_2$-like parameters the output gives a thermal depth of 1.2 eV, a vertical energy of 2.1 eV and a vibrational emission slope of 1.203 eV between 300 and 398 K. Using the optical energy in the thermal law, with the attempt rate held fixed, lengthens the predicted retention time at 300 K by a factor of $1.3\times10^{15}$.

## Verification by program

```python
"""Vertical (optical) ionization of a trap versus its thermal depth.

Result under test: E_opt = E_th + lambda, lambda = S*hbar*omega.
E_th   : ionized minimum minus occupied minimum (thermal depth)
E_opt  : ionized minus occupied energy at the occupied geometry
lambda : lattice relaxation energy on the ionized curve
S      : Huang-Rhys factor; omega: angular frequency of the mode
Q      : mass-weighted coordinate; r: ionized/occupied frequency ratio
The electron in the ionized state rests at the conduction-band edge.
Matrix work uses hbar*omega of the occupied trap as energy unit.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.stats import poisson

q_e, hbar = const.e, const.hbar
k_eV = const.k / q_e

# Rough typical inputs for an electron trap in HfO2
E_th = 1.2            # eV
quantum = 0.060       # eV
S = 15.0
eps_optical = 4.0
mass_ratio = 0.2
gap_host = 5.8        # eV
field_breakdown = 4.0  # MV/cm
attempt_rate = 1e13   # 1/s
level_shift = 0.3e-3  # eV/K
morse_depth = 10.0    # eV
r_soft = 0.9
T_room, T_hot = 300.0, 398.0


def ionized_levels(size, huang_rhys, depth, r=1.0):
    """Diagonalize the ionized oscillator in the occupied-trap basis."""
    n = np.arange(size + 2)
    off = np.sqrt(n[1:] / 2)
    x_big = np.diag(off, 1) + np.diag(off, -1)
    x_squared = (x_big @ x_big)[:size, :size]
    x = x_big[:size, :size]
    shift = np.sqrt(2 * huang_rhys)
    h = np.diag(n[:size] + 0.5) + 0.5 * (r**2 - 1) * x_squared
    h = h - r**2 * shift * x
    h = h + (depth + 0.5 * r**2 * shift**2) * np.eye(size)
    return np.linalg.eigh(h)


def spectrum(levels, vectors, kT, n_max=60):
    """Vertical transition energies and thermal weights."""
    n = np.arange(n_max)
    pop = np.exp(-n / kT)
    pop /= pop.sum()
    energy = levels[None, :] - (n[:, None] + 0.5)
    weight = pop[:, None] * vectors[:n_max, :]**2
    return energy, weight


def emission_sum(vectors, p, kT, n_max=180):
    """Resonant emission: n quanta before, n-p quanta after."""
    n = np.arange(p, n_max)
    pop = np.exp(-n / kT) * (1 - np.exp(-1 / kT))
    return np.sum(pop * vectors[n, n - p]**2)


# --- Potential curves in SI coordinates, energies in eV
omega = quantum * q_e / hbar
dQ = np.sqrt(2 * S * hbar / omega)
relax = S * quantum
E_opt = E_th + relax


def V_t(u):
    return 0.5 * omega**2 * (u * dQ)**2 / q_e


def V_i(u):
    return E_th + 0.5 * omega**2 * ((u - 1) * dQ)**2 / q_e


min_t = minimize_scalar(V_t, bracket=(-1, 0.5))
min_i = minimize_scalar(V_i, bracket=(0, 1.5))
vertical_up = V_i(min_t.x) - V_t(min_t.x)
vertical_down = V_i(min_i.x) - V_t(min_i.x)
assert abs(min_i.fun - min_t.fun - E_th) < 1e-9
assert abs(vertical_up - E_opt) < 1e-6
assert abs(vertical_down - (E_th - relax)) < 1e-6
u_cross = brentq(lambda u: V_i(u) - V_t(u), 0, 3)
barrier_em = V_t(u_cross) - min_t.fun
barrier_cap = V_i(u_cross) - min_i.fun
assert abs(barrier_em - (E_th + relax)**2 / (4 * relax)) < 1e-8
assert abs(barrier_cap - (E_th - relax)**2 / (4 * relax)) < 1e-8

# --- Quantum spectrum and equilibrium, several couplings
depth = E_th / quantum
kT = k_eV * T_room / quantum
Z_t = np.sum(np.exp(-(np.arange(200) + 0.5) / kT))
for s_test in (0.0, 5.0, S):
    lev, vec = ionized_levels(200, s_test, depth)
    en, wt = spectrum(lev, vec, kT)
    mean = np.sum(en * wt)
    var = np.sum((en - mean)**2 * wt)
    assert abs(mean - depth - s_test) < 1e-7
    assert abs(var - s_test / np.tanh(0.5 / kT)) < 1e-6
    ratio = np.sum(np.exp(-lev / kT)) / Z_t
    assert abs(np.log(ratio) + depth / kT) < 1e-8
    m = np.arange(50)
    assert np.allclose(vec[0, :50]**2, poisson.pmf(m, s_test), atol=1e-10)
centroid = mean * quantum
sigma = np.sqrt(var) * quantum
zero_phonon = vec[0, 0]**2
assert abs(zero_phonon / np.exp(-S) - 1) < 1e-5


def signal(photon):
    """Step-edge continuum: share of vibrational weight at or below photon."""
    return np.sum(wt[en * quantum <= photon + 1e-6])


signals = [(hv, signal(hv)) for hv in (E_th, 1.5, E_opt, 2.7)]
assert signals[0][1] < 0.01 < signals[2][1]

# --- Resonant emission slope of the example
p = int(round(depth))
assert abs(p - depth) < 1e-9
kT_a, kT_b = (k_eV * T / quantum for T in (T_room, T_hot))
slope = np.log(emission_sum(vec, p, kT_b) / emission_sum(vec, p, kT_a))
slope *= quantum / (1 / kT_a - 1 / kT_b)
assert abs(slope - E_th) < 0.05 < abs(slope - E_opt)

# --- Classical barrier in a strong-coupling, high-temperature case
S_big, p_big = 40.0, 4
lev_b, vec_b = ionized_levels(420, S_big, p_big)
kT1, kT2 = 3.0, 3.3
rate1 = emission_sum(vec_b, p_big, kT1) * np.sqrt(kT1)
rate2 = emission_sum(vec_b, p_big, kT2) * np.sqrt(kT2)
slope_big = np.log(rate2 / rate1) / (1 / kT1 - 1 / kT2)
barrier_big = (p_big + S_big)**2 / (4 * S_big)
# remaining difference: quantum correction of order S/(kT)^2/64
assert abs(slope_big - barrier_big) < 0.15

# --- Unequal frequencies
lev_r, vec_r = ionized_levels(240, S, depth, r_soft)
en_r, wt_r = spectrum(lev_r, vec_r, kT)
mean_r = np.sum(en_r * wt_r)
x2_mean = 0.5 / np.tanh(0.5 / kT)
formula_r = depth + r_soft**2 * S + 0.5 * (r_soft**2 - 1) * x2_mean
assert abs(mean_r - formula_r) < 1e-6
free_r = -kT * np.log(np.sum(np.exp(-lev_r / kT)) / Z_t) - depth
free_formula = kT * np.log(np.sinh(r_soft / 2 / kT) / np.sinh(0.5 / kT))
assert abs(free_r - free_formula) < 1e-7

# --- Anharmonic ionized curve with the same curvature at its minimum
a_morse = np.sqrt(relax / morse_depth)
relax_stiff = morse_depth * (1 - np.exp(a_morse))**2
relax_weak = morse_depth * (1 - np.exp(-a_morse))**2
assert relax_weak < relax < relax_stiff


# --- Field effects
def poole_frenkel(field):
    """Barrier lowering in eV, field in V/m, from the potential maximum."""
    c = q_e / (4 * np.pi * const.epsilon_0 * eps_optical)
    top = minimize_scalar(lambda x: c / (x * 1e-9) + field * x * 1e-9,
                          bounds=(0.05, 100), method="bounded",
                          options={"xatol": 1e-9})
    formula = np.sqrt(q_e * field / (np.pi * const.epsilon_0 * eps_optical))
    assert abs(top.fun - formula) < 1e-6
    return top.fun


def tunnel_log10(field):
    """log10 of the triangular-barrier WKB factor at depth E_th."""
    mass = mass_ratio * const.m_e
    width = E_th / field
    # dimensionless momentum keeps the quadrature tolerance meaningful
    area = quad(lambda s: np.sqrt(1 - s), 0, 1)[0]
    momentum = np.sqrt(2 * mass * q_e * E_th)
    exponent = 2 * width * momentum * area / hbar
    formula = 4 * np.sqrt(2 * mass) * (q_e * E_th)**1.5
    formula /= 3 * hbar * q_e * field
    assert abs(exponent / formula - 1) < 1e-6
    return -exponent / np.log(10)


def wavelength(energy):
    return const.h * const.c / (q_e * energy) * 1e9


print(f"thermal depth E_th               {E_th:.3f} eV")
print(f"phonon quantum                   {quantum*1e3:.1f} meV")
print(f"Huang-Rhys factor S              {S:.1f}")
print(f"displacement dQ                  "
      f"{dQ/np.sqrt(const.atomic_mass)*1e10:.3f} amu^0.5 angstrom")
print(f"relaxation energy lambda         {relax:.3f} eV")
print(f"vertical ionization E_opt        {vertical_up:.3f} eV")
print(f"vertical reverse transition      {vertical_down:.3f} eV")
print(f"wavelength at E_opt              {wavelength(E_opt):.0f} nm")
print(f"wavelength at E_th               {wavelength(E_th):.0f} nm")
print(f"spectrum centroid, 300 K         {centroid:.4f} eV")
print(f"spectrum std deviation, 300 K    {sigma:.3f} eV")
print(f"Gaussian-equivalent FWHM, 300 K  "
      f"{2*np.sqrt(2*np.log(2))*sigma:.3f} eV")
print(f"zero-phonon weight, 0 K          {zero_phonon:.2e}")
for hv, part in signals:
    print(f"step-edge signal at {hv:.2f} eV, 300 K  {part:.2e} of plateau")
print(f"crossing position Q/dQ           {u_cross:.4f}")
print(f"classical emission barrier       {barrier_em:.4f} eV")
print(f"classical capture barrier        {barrier_cap:.4f} eV")
print(f"vibrational slope, 300-398 K     {slope:.4f} eV")
print(f"strong case S, depth             {S_big:.0f}, {p_big} quanta")
print(f"strong case kT values            {kT1:.1f}, {kT2:.1f} quanta")
print(f"strong case classical barrier    {barrier_big:.2f} quanta")
print(f"strong case computed slope       {slope_big:.2f} quanta")
print(f"attempt rate                     {attempt_rate:.1e} 1/s")
for T in (T_room, T_hot):
    kt = k_eV * T
    print(f"kT at {T:.0f} K                      {kt*1e3:.2f} meV")
    print(f"time using E_th, {T:.0f} K           "
          f"{np.exp(E_th/kt)/attempt_rate:.2e} s")
    print(f"time using E_opt, {T:.0f} K          "
          f"{np.exp(E_opt/kt)/attempt_rate:.2e} s")
    print(f"error factor, {T:.0f} K              {np.exp(relax/kt):.2e}")
print(f"frequency ratio r                {r_soft:.2f}")
print(f"lambda on softer ionized curve   {r_soft**2*relax:.3f} eV")
print(f"centroid with r, 300 K           {mean_r*quantum:.3f} eV")
print(f"free-energy shift with r, 300 K  {free_r*quantum*1e3:.2f} meV")
print(f"Morse depth                      {morse_depth:.1f} eV")
print(f"lambda, Morse compressed side    {relax_stiff:.3f} eV")
print(f"lambda, Morse stretched side     {relax_weak:.3f} eV")
print(f"optical permittivity, mass ratio {eps_optical:.1f}, {mass_ratio:.1f}")
print(f"rough breakdown field            {field_breakdown:.1f} MV/cm")
for F in (0.1, 1.0):
    print(f"Poole-Frenkel, {F:.1f} MV/cm        {poole_frenkel(F*1e8):.3f} eV")
    print(f"log10 tunnel factor, {F:.1f} MV/cm  {tunnel_log10(F*1e8):.1f}")
    print(f"{F:.1f} MV/cm over breakdown field  {F/field_breakdown:.3f}")
print(f"log10 thermal factor, 300 K      "
      f"{-E_th/(k_eV*T_room)/np.log(10):.1f}")
print(f"spin term kT ln2, 300 K          "
      f"{k_eV*T_room*np.log(2)*1e3:.1f} meV")
print(f"T^2 prefactor slope 2kT, 300 K   {2*k_eV*T_room*1e3:.1f} meV")
print(f"level shift rate                 {level_shift*1e3:.2f} meV/K")
print(f"level shift from 0 to 300 K      {level_shift*T_room:.3f} eV")
print(f"host gap; E_opt over gap         {gap_host:.1f} eV; "
      f"{E_opt/gap_host:.2f}")
print("OK")
```

It prints:

```
thermal depth E_th               1.200 eV
phonon quantum                   60.0 meV
Huang-Rhys factor S              15.0
displacement dQ                  1.446 amu^0.5 angstrom
relaxation energy lambda         0.900 eV
vertical ionization E_opt        2.100 eV
vertical reverse transition      0.300 eV
wavelength at E_opt              590 nm
wavelength at E_th               1033 nm
spectrum centroid, 300 K         2.1000 eV
spectrum std deviation, 300 K    0.256 eV
Gaussian-equivalent FWHM, 300 K  0.604 eV
zero-phonon weight, 0 K          3.06e-07
step-edge signal at 1.20 eV, 300 K  6.90e-05 of plateau
step-edge signal at 1.50 eV, 300 K  8.68e-03 of plateau
step-edge signal at 2.10 eV, 300 K  5.59e-01 of plateau
step-edge signal at 2.70 eV, 300 K  9.90e-01 of plateau
crossing position Q/dQ           1.1667
classical emission barrier       1.2250 eV
classical capture barrier        0.0250 eV
vibrational slope, 300-398 K     1.2031 eV
strong case S, depth             40, 4 quanta
strong case kT values            3.0, 3.3 quanta
strong case classical barrier    12.10 quanta
strong case computed slope       12.02 quanta
attempt rate                     1.0e+13 1/s
kT at 300 K                      25.85 meV
time using E_th, 300 K           1.44e+07 s
time using E_opt, 300 K          1.90e+22 s
error factor, 300 K              1.32e+15
kT at 398 K                      34.30 meV
time using E_th, 398 K           1.57e+02 s
time using E_opt, 398 K          3.91e+13 s
error factor, 398 K              2.49e+11
frequency ratio r                0.90
lambda on softer ionized curve   0.729 eV
centroid with r, 300 K           1.926 eV
free-energy shift with r, 300 K  -3.75 meV
Morse depth                      10.0 eV
lambda, Morse compressed side    1.224 eV
lambda, Morse stretched side     0.672 eV
optical permittivity, mass ratio 4.0, 0.2
rough breakdown field            4.0 MV/cm
Poole-Frenkel, 0.1 MV/cm        0.120 eV
log10 tunnel factor, 0.1 MV/cm  -174.4
0.1 MV/cm over breakdown field  0.025
Poole-Frenkel, 1.0 MV/cm        0.379 eV
log10 tunnel factor, 1.0 MV/cm  -17.4
1.0 MV/cm over breakdown field  0.250
log10 thermal factor, 300 K      -20.2
spin term kT ln2, 300 K          17.9 meV
T^2 prefactor slope 2kT, 300 K   51.7 meV
level shift rate                 0.30 meV/K
level shift from 0 to 300 K      0.090 eV
host gap; E_opt over gap         5.8 eV; 0.36
OK
```
